# Reduced-Mass Law for the Translational Factor in Gas-Phase Adduct Formation: verification in Python

The rotational and vibrational factors and the adduct ratio rest on assumed bond lengths, six assumed modes at 200 cm^-1 and an assumed binding energy of 0.8 eV, so they are rough illustrations. No electronic-structure calculation is run; pyscf only supplies atomic weights.

```python
# Result under test: for D + A -> DA in a dilute ideal gas, translation contributes
#   F = V q_DA / (q_D q_A) = (h^2 / (2 pi mu k T))^(3/2),  mu = m_D m_A / (m_D + m_A),
# to the equilibrium constant K = n_DA / (n_D n_A).
# D: donor (NH3), A: acceptor (TiCl4), DA: adduct, q: partition function of one molecule,
# V: volume, n: number density, T: temperature, k: Boltzmann constant, h: Planck constant.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaln
from pyscf import gto

h, hbar, kB = const.h, const.hbar, const.k
u, eV, nm = const.atomic_mass, const.e, 1e-9


def wavelength(mass_u, temperature):
    """Thermal de Broglie wavelength in metres."""
    return h / np.sqrt(2 * np.pi * mass_u * u * kB * temperature)


def reduced(m1, m2):
    return m1 * m2 / (m1 + m2)


def level_sum(mass_u, temperature, length, hard_walls=False):
    """One-dimensional Boltzmann sum over the box levels."""
    unit = h**2 / (2 * mass_u * u * length**2 * kB * temperature)
    if hard_walls:
        unit /= 4
    n = np.arange(1, int(np.sqrt(60 / unit)) + 2, dtype=float)
    positive = np.exp(-unit * n**2).sum()
    return positive if hard_walls else 1 + 2 * positive


def factor_from_levels(m1, m2, temperature, length, hard_walls=False):
    """V q_DA/(q_D q_A) in m^3 from explicit level sums."""
    q1, q2, q12 = [level_sum(m, temperature, length, hard_walls)
                   for m in (m1, m2, m1 + m2)]
    return (length * q12 / (q1 * q2))**3


# Standard atomic weights, read from the pyscf tables
atoms = gto.M(atom="Ti 0 0 0; Cl 0 0 3; N 0 0 6; H 0 0 9", basis="sto-3g",
              spin=1, verbose=0)
m_Ti, m_Cl, m_N, m_H = [float(m) for m in atoms.atom_mass_list(isotope_avg=True)]
m_deuterium = (const.physical_constants["deuteron mass"][0] + const.m_e) / u

# Inputs of the example (rough process values and round model parameters)
T = 600.0
p_donor, p_total = 1.0 * const.torr, 10.0 * const.torr
gap = 0.01
bond_TiCl, bond_TiN, bond_NH = 0.22, 0.23, 0.10   # nm
tilt_deg = 68.0                                  # N-H bond to threefold axis
soft_wavenumber = 200.0                          # cm^-1, six new modes
binding = 0.8                                    # eV, between ground levels
contact = 0.5 * nm                               # hard-sphere contact distance

kT = kB * T
m_D, m_A = m_N + 3 * m_H, m_Ti + 4 * m_Cl
m_D_heavy = m_N + 3 * m_deuterium
mu, mu_heavy = reduced(m_D, m_A), reduced(m_D_heavy, m_A)
lam_D, lam_A, lam_DA = [wavelength(m, T) for m in (m_D, m_A, m_D + m_A)]
lam_mu = wavelength(mu, T)
F = lam_mu**3
F_heavy = wavelength(mu_heavy, T)**3

# Test: level sums for the real pair against the reduced-mass formula
box = 20 * nm
F_levels = factor_from_levels(m_D, m_A, T, box)
assert abs(F_levels / F - 1) < 1e-9

# Test: separate powers of reduced mass, total mass and temperature
rows, logs = [], []
for m1, m2, temp in [(17, 190, 600), (20, 190, 300), (10, 60, 450), (30, 30, 900),
                     (12, 60, 600), (15, 30, 350), (5, 100, 700), (100, 150, 500)]:
    rows.append([1, np.log(reduced(m1, m2)), np.log(m1 + m2), np.log(temp)])
    logs.append(np.log(factor_from_levels(m1, m2, temp, box)))
fit = np.linalg.lstsq(np.array(rows), np.array(logs), rcond=None)[0]
assert np.allclose(fit[1:], [-1.5, 0.0, -1.5], atol=1e-7)
same_mu_1 = factor_from_levels(20, 20, T, box)
same_mu_2 = factor_from_levels(12, 60, T, box)
assert abs(same_mu_1 / same_mu_2 - 1) < 1e-9

# Test: hard walls give L/wavelength - 1/2, and the matching change of F
wall_sum = level_sum(m_D, T, box, True)
assert abs(wall_sum - (box / lam_D - 0.5)) < 1e-7
wall_shift = 1.5 * (lam_D + lam_A - lam_DA)      # relative change of F times L
F_walls = factor_from_levels(m_D, m_A, T, box, True)
assert abs(F_walls / F - 1 - wall_shift / box) < 1e-5   # second order in 1/L

# Test: centre-of-mass and relative momenta
a, b, pa, pb = sp.symbols("a b p_a p_b", positive=True)
P, p = pa + pb, (b * pa - a * pb) / (a + b)
kinetic_gap = pa**2 / (2*a) + pb**2 / (2*b) - P**2 / (2*(a+b)) - p**2 * (a+b) / (2*a*b)
assert sp.simplify(kinetic_gap) == 0
assert sp.simplify(sp.Matrix([P, p]).jacobian([pa, pb]).det()**2 - 1) == 0

# Test: law of mass action from the full canonical sum over adduct numbers
N_D, N_A, z = 6000, 4000, 1 / 3000
x = np.arange(0, N_A + 1)
log_weight = x*np.log(z) - gammaln(N_D-x+1) - gammaln(N_A-x+1) - gammaln(x+1)
weight = np.exp(log_weight - log_weight.max())
mean_adducts = (x * weight).sum() / weight.sum()
s = N_D + N_A + 1 / z
law_adducts = (s - np.sqrt(s**2 - 4 * N_D * N_A)) / 2
assert abs(mean_adducts / law_adducts - 1) < 1e-3       # correction of order 1/N at this z; larger when few molecules stay free

# Test: classical pair, product of three factors against configuration integral
R, stiffness = bond_TiN * nm, 100.0
width = np.sqrt(kT / stiffness)
config = quad(lambda t: 4*np.pi*(R + width*t)**2 * np.exp(-t*t/2) * width / nm**3,
              -12, 12, epsabs=0, epsrel=1e-11, points=[0])[0]


def classical_pair(mass_u):
    """Translation x rotation x vibration in nm^3, without the bond energy."""
    omega = np.sqrt(stiffness / (mass_u * u))
    rotation = 2 * mass_u * u * R**2 * kT / hbar**2
    return wavelength(mass_u, T)**3 * rotation * kT / (hbar * omega) / nm**3


stretch = 1 + (width / R)**2
for trial_mass in (mu, mu_heavy, 3.0, 80.0):
    assert abs(config / (classical_pair(trial_mass) * stretch) - 1) < 1e-8


# Rotational factors from the rough rigid geometry
def moments(masses, positions):
    """Principal moments in u nm^2."""
    m, r = np.array(masses), np.array(positions, dtype=float)
    r = r - (m[:, None] * r).sum(axis=0) / m.sum()
    tensor = (m * (r**2).sum(axis=1)).sum() * np.eye(3) - (r * m[:, None]).T @ r
    return np.linalg.eigvalsh(tensor)


def rotor(inertia, symmetry):
    return np.sqrt(np.pi * np.prod(2 * inertia * u * nm**2 * kT / hbar**2)) / symmetry


tilt = np.radians(tilt_deg)
ring = [np.array([np.cos(f), np.sin(f), 0]) for f in 2 * np.pi * np.arange(3) / 3]
axis = np.array([0, 0, 1.0])
ammonia = [0 * axis] + [bond_NH * (np.sin(tilt)*e + np.cos(tilt)*axis) for e in ring]
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
chloride = [0 * axis] + [bond_TiCl * c for c in corners]
# The donor hydrogens are staggered against the equatorial chlorines.
adduct = ([0 * axis, -bond_TiCl * axis] + [-bond_TiCl * e for e in ring]
          + [r + bond_TiN * axis for r in ammonia])
masses_A = [m_Ti] + 4 * [m_Cl]
q_rot_A = rotor(moments(masses_A, chloride), 12)


def rotational_ratio(hydrogen):
    masses_D = [m_N] + 3 * [hydrogen]
    q_D = rotor(moments(masses_D, ammonia), 3)
    q_DA = rotor(moments(masses_A + masses_D, adduct), 3)
    return q_DA / (q_D * q_rot_A), q_D, q_DA


rot_ratio, q_rot_D, q_rot_DA = rotational_ratio(m_H)
rot_ratio_heavy = rotational_ratio(m_deuterium)[0]

# Test: classical rotor against the symmetric-top level sum of the lightest rotor
I_D = moments([m_N] + 3 * [m_H], ammonia)
assert abs(I_D[0] / I_D[1] - 1) < 1e-9
B, C = [hbar**2 / (2 * I * u * nm**2 * kT) for I in (I_D[0], I_D[2])]
top_sum = sum((2*J + 1) * np.exp(-B*J*(J+1) - (C-B)*np.arange(-J, J+1)**2).sum()
              for J in range(90)) / 3
assert abs(top_sum / q_rot_D - 1) < 0.02                # rotor quantum correction

# Six new soft modes, energies counted from the ground level
quantum = h * const.c * 100 * soft_wavenumber / kT
vib_ratio = (1 / (1 - np.exp(-quantum)))**6
assert abs(np.exp(-quantum * np.arange(400)).sum()**6 / vib_ratio - 1) < 1e-10

n_D, n_total = p_donor / kT, p_total / kT
trans_ratio = n_D * F
offset_trans = -kT * np.log(trans_ratio) / eV
offset_full = -kT * np.log(trans_ratio * rot_ratio * vib_ratio) / eV
boltzmann = np.exp(binding * eV / kT)
adduct_ratio = trans_ratio * rot_ratio * vib_ratio * boltzmann
excluded = 4 * np.pi / 3 * contact**3 * n_total
assert n_D * lam_D**3 < 1e-6 and excluded < 1e-2        # ideal-gas conditions

print(f"Temperature: {T:.0f} K; kT: {kT/eV:.5f} eV")
print(f"NH3 pressure: {p_donor/const.torr:.1f} Torr; total: {p_total/const.torr:.1f} Torr")
print(f"Mass of NH3: {m_D:.3f} u")
print(f"Mass of TiCl4: {m_A:.3f} u")
print(f"Mass of adduct: {m_D+m_A:.3f} u")
print(f"Reduced mass, NH3 pair: {mu:.3f} u")
print(f"Thermal wavelength of NH3: {lam_D/nm:.6f} nm")
print(f"Thermal wavelength of TiCl4: {lam_A/nm:.6f} nm")
print(f"Thermal wavelength of adduct: {lam_DA/nm:.6f} nm")
print(f"Thermal wavelength of reduced mass: {lam_mu/nm:.6f} nm")
print(f"F from formula: {F/nm**3:.5e} nm^3")
print(f"F from periodic level sums: {F_levels/nm**3:.5e} nm^3")
print(f"Box length in level sums: {box/nm:.0f} nm")
print(f"Relative change of F by hard walls in that box: {F_walls/F-1:.3e}")
print(f"Fitted power of reduced mass: {fit[1]:.6f}")
print(f"Fitted power of total mass: {abs(fit[2]):.6f} (magnitude)")
print(f"Fitted power of temperature: {fit[3]:.6f}")
print(f"F for masses 20 u and 20 u: {same_mu_1/nm**3:.5e} nm^3")
print(f"F for masses 12 u and 60 u: {same_mu_2/nm**3:.5e} nm^3")
print(f"Canonical test, N_D, N_A, 1/z: {N_D}, {N_A}, {1/z:.0f}")
print(f"Mean adduct number, full sum: {mean_adducts:.3f}")
print(f"Adduct number, mass-action law: {law_adducts:.3f}")
print(f"NH3 number density: {n_D*nm**3:.5e} nm^-3")
print(f"Translational part of n_DA/n_A: {trans_ratio:.4e}")
print(f"Energy offsetting translation alone: {offset_trans:.4f} eV")
print(f"F with NH3 mass used for mu, over true F: {(lam_D/lam_mu)**3:.4f}")
print(f"Mass of ND3: {m_D_heavy:.3f} u; reduced mass: {mu_heavy:.3f} u")
print(f"F ratio, ND3 over NH3: {F_heavy/F:.4f}")
print(f"Rotational factor ratio, ND3 over NH3: {rot_ratio_heavy/rot_ratio:.4f}")
print(f"Classical pair: R {R/nm:.2f} nm, force constant {stiffness:.0f} N/m")
print(f"Pair product, NH3 reduced mass: {classical_pair(mu):.6e} nm^3")
print(f"Pair product, ND3 reduced mass: {classical_pair(mu_heavy):.6e} nm^3")
print(f"Pair configuration integral: {config:.6e} nm^3")
print(f"Pair correction kT/(force constant R^2): {stretch-1:.3e}")
print(f"Model bonds Ti-Cl, Ti-N, N-H: {bond_TiCl:.2f}, {bond_TiN:.2f}, {bond_NH:.2f} nm")
print(f"Model N-H tilt from threefold axis: {tilt_deg:.0f} degrees")
print(f"Rotational q of NH3: {q_rot_D:.1f}; level sum: {top_sum:.1f}")
print(f"Rotational q of TiCl4: {q_rot_A:.3e}; adduct: {q_rot_DA:.3e}")
print(f"Rotational ratio: {rot_ratio:.4f}")
print(f"Assumed soft-mode wavenumber: {soft_wavenumber:.0f} cm^-1")
print(f"Vibrational ratio, six modes: {vib_ratio:.1f}")
print(f"Rotational times vibrational ratio: {rot_ratio*vib_ratio:.2f}")
print(f"Offsetting energy with rotation and vibration: {offset_full:.4f} eV")
print(f"Assumed binding energy: {binding:.1f} eV; Boltzmann factor: {boltzmann:.3e}")
print(f"Estimated n_DA/n_A with all factors: {adduct_ratio:.2e}")
print(f"Degeneracy measure n Lambda^3 of NH3: {n_D*lam_D**3:.2e}")
print(f"Relative wall correction to F, {gap*100:.0f} cm cube: {wall_shift/gap:.2e}")
print(f"Assumed contact distance: {contact/nm:.1f} nm")
print(f"Excluded volume fraction at total pressure: {excluded:.2e}")
print("success")
```

Running it gives:

```
Temperature: 600 K; kT: 0.05170 eV
NH3 pressure: 1.0 Torr; total: 10.0 Torr
Mass of NH3: 17.031 u
Mass of TiCl4: 189.667 u
Mass of adduct: 206.698 u
Reduced mass, NH3 pair: 15.628 u
Thermal wavelength of NH3: 0.017270 nm
Thermal wavelength of TiCl4: 0.005175 nm
Thermal wavelength of adduct: 0.004957 nm
Thermal wavelength of reduced mass: 0.018029 nm
F from formula: 5.86043e-06 nm^3
F from periodic level sums: 5.86043e-06 nm^3
Box length in level sums: 20 nm
Relative change of F by hard walls in that box: 1.313e-03
Fitted power of reduced mass: -1.500000
Fitted power of total mass: 0.000000 (magnitude)
Fitted power of temperature: -1.500000
F for masses 20 u and 20 u: 1.14491e-05 nm^3
F for masses 12 u and 60 u: 1.14491e-05 nm^3
Canonical test, N_D, N_A, 1/z: 6000, 4000, 3000
Mean adduct number, full sum: 2228.090
Adduct number, mass-action law: 2227.998
NH3 number density: 1.60942e-05 nm^-3
Translational part of n_DA/n_A: 9.4319e-11
Energy offsetting translation alone: 1.1936 eV
F with NH3 mass used for mu, over true F: 0.8790
Mass of ND3: 20.049 u; reduced mass: 18.133 u
F ratio, ND3 over NH3: 0.8001
Rotational factor ratio, ND3 over NH3: 0.3847
Classical pair: R 0.23 nm, force constant 100 N/m
Pair product, NH3 reduced mass: 1.516606e-02 nm^3
Pair product, ND3 reduced mass: 1.516606e-02 nm^3
Pair configuration integral: 1.518981e-02 nm^3
Pair correction kT/(force constant R^2): 1.566e-03
Model bonds Ti-Cl, Ti-N, N-H: 0.22, 0.23, 0.10 nm
Model N-H tilt from threefold axis: 68 degrees
Rotational q of NH3: 193.3; level sum: 194.2
Rotational q of TiCl4: 1.779e+05; adduct: 8.583e+05
Rotational ratio: 0.0250
Assumed soft-mode wavenumber: 200 cm^-1
Vibrational ratio, six modes: 327.1
Rotational times vibrational ratio: 8.17
Offsetting energy with rotation and vibration: 1.0850 eV
Assumed binding energy: 0.8 eV; Boltzmann factor: 5.245e+06
Estimated n_DA/n_A with all factors: 4.04e-03
Degeneracy measure n Lambda^3 of NH3: 8.29e-11
Relative wall correction to F, 1 cm cube: 2.62e-09
Assumed contact distance: 0.5 nm
Excluded volume fraction at total pressure: 8.43e-05
success
```
